**One gate or two: subthreshold charge in an undoped film**

In weak inversion, the classical electron sheet density is $N=n_i t\,e^{\phi/V_T}$ for one gate or two, where $n_i$ is the intrinsic density, $t$ the film thickness, $\phi$ the uniform potential and $V_T=kT/q$. The program solves Poisson's equation numerically and asserts agreement with the closed solution and, at 0.30 V, with the first-order correction. At the six gate voltages tested, it asserts that the two-gate to one-gate ratio lies between 1 and 2 and increases with voltage. The output shows this ratio rising from 1.0015 at 0.30 V to 1.996 at 0.90 V, where the classical model gives only the trend. Further assertions cover the doubled film, a grounded or gate-tied substrate, short-channel electrostatics and confinement between hard walls. At 0.30 V, a grounded substrate behind 25 nm of oxide changes the ratio to 2.34, while a 30 nm gate length with an ideal back face changes it to about 0.25 in an estimate that neglects mobile charge. The effects of traps, doping and a higher temperature are computed and printed as estimates of what the ideal model neglects.

## Numerical check

```python
"""
Result under test: in weak inversion an undoped film holds the same classical
electron sheet density N = n_i * t * exp(phi/V_T) with one gate or with two.
With holes neglected, the ratio R = N(two gates)/N(one gate) at equal gate
voltage obeys 1 < R < 2,
tends to 1 in weak inversion and to 2 in strong inversion, if no field leaves
the back of the single-gate film and the channel is long.

Symbols (SI inside the program):
  t film thickness, phi potential (zero where the film is intrinsic),
  V gate voltage from the aligned intrinsic condition, V_T = kT/q,
  n_i intrinsic density, C_ox oxide capacitance per area of one gate,
  eps_si film permittivity, a distance from zero-field plane to a gated
  film surface.
Silicon and device parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
nm = 1e-9
per_cm2 = 1e-4                      # converts m^-2 to cm^-2

temperature = 300.0
V_T = k_B * temperature / q
n_i = 1e16                          # m^-3
gap = 1.12                          # eV
t = 7 * nm
t_ox, t_back, gate_length = 1 * nm, 25 * nm, 30 * nm
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
C_ox, C_back = eps_ox / t_ox, eps_ox / t_back
V_ref = 0.30
mass_long, mass_trans = 0.916 * m_e, 0.19 * m_e


def solve_film(thick, V_front, C_front, V_rear, C_rear, acceptors=0.0,
               cells=800):
    """Newton solution of the Poisson-Boltzmann equation across the film."""
    h = thick / cells
    width = np.full(cells + 1, h)
    width[[0, -1]] = h / 2
    g = eps_si / h
    phi = np.full(cells + 1, max(V_front, V_rear))
    for _ in range(200):
        n = n_i * np.exp(phi / V_T)
        flux = g * np.diff(phi)
        res = -q * (n + acceptors) * width
        res[:-1] += flux
        res[1:] -= flux
        res[0] += C_front * (V_front - phi[0])
        res[-1] += C_rear * (V_rear - phi[-1])
        main = -2 * g - q * n * width / V_T
        main[0] += g - C_front
        main[-1] += g - C_rear
        band = np.zeros((3, cells + 1))
        band[0, 1:] = g
        band[1] = main
        band[2, :-1] = g
        step = solve_banded((1, 1), band, -res)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    return phi, np.sum(n_i * np.exp(phi / V_T) * width)


def one_gate(V, thick=t, **kw):
    return solve_film(thick, V, C_ox, 0.0, 0.0, **kw)


def two_gates(V, thick=t, **kw):
    return solve_film(thick, V, C_ox, V, C_ox, **kw)


def closed_charge(V, gates, vt=V_T, ni=n_i):
    """Sheet density from the closed solution of the same equation."""
    a = t / gates

    def mismatch(theta):
        surface = np.log(2 * eps_si * vt / (q * ni)
                         * (theta / (a * np.cos(theta)))**2)
        drop = 2 * eps_si / (C_ox * a) * theta * np.tan(theta)
        return surface + drop - V / vt
    theta = brentq(mismatch, 1e-9, np.pi / 2 - 1e-9, xtol=1e-15, rtol=1e-14)
    return gates * 2 * eps_si * vt / (q * a) * theta * np.tan(theta)


def closed_ratio(V, **kw):
    return closed_charge(V, 2, **kw) / closed_charge(V, 1, **kw)


# Closed solution against the numerical one, bounds and pointwise ordering
voltages = [0.20, 0.30, 0.40, 0.50, 0.70, 0.90]
ratios, table = [], []
for V in voltages:
    phi1, N1 = one_gate(V)
    phi2, N2 = two_gates(V)
    # grid error is of order (cell / surface-layer width)^2
    assert abs(N1 / closed_charge(V, 1) - 1) < 1e-3
    assert abs(N2 / closed_charge(V, 2) - 1) < 1e-3
    assert np.all(phi2 > phi1)
    assert 1 < N2 / N1 < 2
    ratios.append(N2 / N1)
    table.append((V, N1, N2))
assert np.all(np.diff(ratios) > 0)
assert ratios[-1] > 1.95
V_cross = brentq(lambda V: closed_ratio(V) - 1.5, 0.3, 0.9)

# Weak inversion: common limit and first correction
N0 = n_i * t * np.exp(V_ref / V_T)
phi1, N1 = one_gate(V_ref)
phi2, N2 = two_gates(V_ref)
for gates, N in ((1, N1), (2, N2)):
    loss = q * N0 / V_T * (1 / (gates * C_ox) + t / (3 * gates**2 * eps_si))
    assert loss < 0.01
    assert abs((1 - N / N0) / loss - 1) < 0.02     # next order is neglected
excess = q * N0 / V_T * (1 / (2 * C_ox) + t / (4 * eps_si))
assert abs((N2 / N1 - 1) / excess - 1) < 0.02


def swing(device):
    low, high = device(V_ref - 0.01)[1], device(V_ref + 0.01)[1]
    return 0.02 / np.log10(high / low)


ideal_swing = V_T * np.log(10)
swing1, swing2 = swing(one_gate), swing(two_gates)
assert abs(swing1 / ideal_swing - 1) < 5e-3
assert abs(swing2 / ideal_swing - 1) < 5e-3

# Two single-gate films back to back make a double-gate film twice as thick
for V in (0.3, 0.5, 0.8):
    double_film = two_gates(V, thick=2 * t, cells=1600)[1]
    assert abs(double_film / (2 * one_gate(V)[1]) - 1) < 1e-6
thick_ratio = two_gates(V_ref, thick=2 * t, cells=1600)[1] / N1


# Grounded substrate behind a back oxide: linear potential in the film
def grounded(V):
    return solve_film(t, V, C_ox, 0.0, C_back)


ground_rows = []
for V in (0.1, 0.2, 0.3):
    series = 1 / (1 / C_ox + t / eps_si + 1 / C_back)
    front, rear = V * (1 - series / C_ox), V * series / C_back
    d = (front - rear) / V_T
    linear = n_i * t * np.exp(front / V_T) * (1 - np.exp(-d)) / d
    N_ground = grounded(V)[1]
    assert abs(N_ground / linear - 1) < 0.01       # mobile charge neglected
    ground_rows.append((V, two_gates(V)[1] / N_ground))
front_ref, rear_ref = front, rear
swing_ground = swing(grounded)
assert swing_ground > 1.02 * swing1
# Biasing the substrate with the gate restores the uniform potential
N_tied = solve_film(t, V_ref, C_ox, V_ref, C_back)[1]
assert abs(N_tied / N0 - 1) < 0.01


# Short channel: source and drain raise the mid-channel potential
def mid_channel(gates, end_rise, nx=60, ny=240):
    """Lowest-mode profile, grid solution, sheet density and decay constant."""
    a = t / gates
    ka = brentq(lambda z: z * np.tan(z) - C_ox * a / eps_si,
                1e-6, np.pi / 2 - 1e-9)
    k = ka / a
    x = np.linspace(0, a, nx + 1)
    amplitude = 2 * np.sin(ka) / (ka + np.sin(ka) * np.cos(ka))
    mode = (end_rise * amplitude * np.cos(k * x)
            / np.cosh(k * gate_length / 2))
    hx, hy = a / nx, gate_length / ny
    w = np.full(nx + 1, hx)
    w[[0, -1]] = hx / 2
    main = np.full(nx + 1, 2 / hx)
    main[0] = 1 / hx
    main[-1] = 1 / hx + C_ox / eps_si
    off = np.full(nx, -1 / hx)
    Ax = diags([off, main, off], [-1, 0, 1])
    Ay = diags([-np.ones(ny - 2), 2 * np.ones(ny - 1), -np.ones(ny - 2)],
               [-1, 0, 1]) / hy**2
    matrix = kron(Ax, identity(ny - 1)) + kron(diags([w], [0]), Ay)
    ends = np.zeros(ny - 1)
    ends[[0, -1]] = end_rise / hy**2
    grid = spsolve(matrix.tocsc(), np.kron(w, ends)).reshape(nx + 1, ny - 1)
    profile = grid[:, ny // 2 - 1]
    N = gates * trapezoid(n_i * np.exp((V_ref + profile) / V_T), x)
    return mode, profile, N, k


end_rise = gap / 2 - V_ref
mode1, grid1, N_short1, k1 = mid_channel(1, end_rise)
mode2, grid2, N_short2, k2 = mid_channel(2, end_rise)
for mode, grid in ((mode1, grid1), (mode2, grid2)):
    # higher modes and the grid each contribute well below this tolerance
    assert np.max(np.abs(mode - grid)) < 0.02 * np.max(grid)
assert k2 > k1 and N_short2 < N_short1


# Quantum confinement between hard walls, for a given potential profile
def thermal_length(mass):
    return const.h / np.sqrt(2 * np.pi * mass * k_B * temperature)


def quantum_fraction(phi):
    """Electron density over the classical flat-film value N0 at V_ref."""
    h = t / (len(phi) - 1)
    energy = (V_ref - phi[1:-1]) / V_T
    total = 0.0
    for mass, valleys in ((mass_long, 2), (mass_trans, 4)):
        c = hbar**2 / (2 * mass * h**2 * k_B * temperature)
        levels = eigh_tridiagonal(2 * c + energy,
                                  np.full(len(energy) - 1, -c),
                                  eigvals_only=True, select='i',
                                  select_range=(0, 19))
        total += (valleys / 6 * np.sum(np.exp(-levels))
                  * thermal_length(mass) / t)
    return total


flat_quantum = quantum_fraction(np.full(801, V_ref))
estimate = sum(g / 6 * (1 - thermal_length(m) / (2 * t))
               for m, g in ((mass_long, 2), (mass_trans, 4)))
assert abs(flat_quantum / estimate - 1) < 0.02     # exponentially small terms
quantum_ratio = quantum_fraction(phi2) / quantum_fraction(phi1)
assert abs(quantum_ratio - 1) < 5e-3

# Further neglected effects
trap_density = 1e15                 # m^-2 eV^-1, i.e. 1e11 cm^-2 eV^-1
C_trap = q * trap_density           # q^2 D_it with D_it per joule
V_eff = C_ox * V_ref / (C_ox + C_trap)
N_trap1 = solve_film(t, V_eff, C_ox + C_trap, 0.0, C_trap)[1]
N_trap2 = solve_film(t, V_eff, C_ox + C_trap, V_eff, C_ox + C_trap)[1]
doping = 1e21                       # m^-3, i.e. 1e15 cm^-3
N_doped1 = one_gate(V_ref, acceptors=doping)[1]
N_doped2 = two_gates(V_ref, acceptors=doping)[1]
hole_fraction = np.exp(-2 * V_ref / V_T)
mass_dos = (mass_long * mass_trans**2)**(1 / 3)
N_c = 12 / thermal_length(mass_dos)**3
degeneracy_ref = n_i * np.exp(V_ref / V_T) / (2**1.5 * N_c)
phi_strong, N_strong = one_gate(0.90)
degeneracy_strong = n_i * np.exp(phi_strong[0] / V_T) / N_c
oxide_field = (0.90 - phi_strong[0]) / t_ox
T_hot = 358.0
vt_hot = k_B * T_hot / q
ni_hot = (n_i * (T_hot / temperature)**1.5
          * np.exp(gap / 2 * (1 / V_T - 1 / vt_hot)))
hot1 = closed_charge(V_ref, 1, vt=vt_hot, ni=ni_hot)
hot_ratio = closed_ratio(V_ref, vt=vt_hot, ni=ni_hot)

print(f"film {t/nm:.0f} nm, oxide {t_ox/nm:.0f} nm, T {temperature:.0f} K")
print(f"relative permittivity: film {eps_si/const.epsilon_0:.1f}, "
      f"oxide {eps_ox/const.epsilon_0:.1f}")
print(f"intrinsic density {n_i*1e-6:.1e} cm^-3, gap {gap:.2f} eV")
print(f"thermal voltage {V_T*1e3:.3f} mV")
print(f"oxide capacitance per gate {C_ox*100:.3f} uF/cm^2")
print(f"reference gate voltage {V_ref:.2f} V")
print(f"uniform-potential density N0 {N0*per_cm2:.4e} cm^-2")
print(f"one gate, Poisson {N1*per_cm2:.4e} cm^-2")
print(f"two gates, Poisson {N2*per_cm2:.4e} cm^-2")
print(f"ratio two/one {N2/N1:.5f}, first-order formula {1+excess:.5f}")
print(f"oxide drop: one gate {(V_ref-phi1[0])*1e6:.2f} uV, "
      f"two gates {(V_ref-phi2[0])*1e6:.2f} uV")
print(f"potential spread in film: one {np.ptp(phi1)*1e6:.2f} uV, "
      f"two {np.ptp(phi2)*1e6:.2f} uV")
print(f"swing: ideal {ideal_swing*1e3:.2f}, one {swing1*1e3:.2f}, "
      f"two {swing2*1e3:.2f} mV/decade")
print(f"two gates on doubled film / one gate on film {thick_ratio:.5f}")
print("gate voltage V, N one gate cm^-2, N two gates cm^-2, ratio")
for V, A, B in table:
    print(f"  {V:.2f}  {A*per_cm2:.3e}  {B*per_cm2:.3e}  {B/A:.4f}")
print(f"ratio reaches 1.5 at {V_cross:.3f} V")
print(f"grounded back oxide {t_back/nm:.0f} nm, two/one ratio:")
for V, ratio in ground_rows:
    print(f"  at {V:.2f} V: {ratio:.3f}")
print(f"  film potential at {V_ref:.2f} V: front {front_ref:.4f} V, "
      f"back {rear_ref:.4f} V")
print(f"  single-gate swing {swing_ground*1e3:.2f} mV/decade")
print(f"  substrate tied to gate: N/N0 {N_tied/N0:.4f}")
print(f"gate length {gate_length/nm:.0f} nm, end rise {end_rise:.2f} V")
print(f"  decay length 1/k: one {1/k1/nm:.2f} nm, two {1/k2/nm:.2f} nm")
print(f"  largest mid-channel rise: one {grid1.max()*1e3:.1f} mV, "
      f"two {grid2.max()*1e3:.1f} mV")
print(f"  mid-channel N: one {N_short1*per_cm2:.3e}, "
      f"two {N_short2*per_cm2:.3e} cm^-2")
print(f"  short-channel ratio two/one {N_short2/N_short1:.3f}")
print(f"masses across film {mass_long/m_e:.3f}, {mass_trans/m_e:.3f} m_e")
print(f"thermal wavelengths {thermal_length(mass_long)/nm:.2f}, "
      f"{thermal_length(mass_trans)/nm:.2f} nm")
print(f"quantum/classical density, flat film {flat_quantum:.3f}, "
      f"estimate {estimate:.3f}")
print(f"quantum ratio two/one {quantum_ratio:.5f}")
print(f"traps {trap_density*per_cm2:.0e} cm^-2 eV^-1: N/N0 one "
      f"{N_trap1/N0:.3f}, two {N_trap2/N0:.3f}")
print(f"  ratio two/one with traps {N_trap2/N_trap1:.3f}")
print(f"acceptors {doping*1e-6:.0e} cm^-3: change in N one "
      f"{100*(N_doped1/N1-1):.3f} %, two {100*(N_doped2/N2-1):.3f} %")
print(f"holes per electron {hole_fraction:.1e}")
print(f"degeneracy correction at {V_ref:.2f} V {degeneracy_ref:.1e}")
print(f"at 0.90 V, one gate: surface density / N_c {degeneracy_strong:.2f}")
print(f"at 0.90 V, one gate: oxide field {oxide_field*1e-8:.2f} MV/cm")
print(f"at {T_hot:.0f} K: N one gate {hot1*per_cm2:.3e} cm^-2, "
      f"ratio {hot_ratio:.4f}")
print("no test failed")
```

It prints:

```
film 7 nm, oxide 1 nm, T 300 K
relative permittivity: film 11.7, oxide 3.9
intrinsic density 1.0e+10 cm^-3, gap 1.12 eV
thermal voltage 25.852 mV
oxide capacitance per gate 3.453 uF/cm^2
reference gate voltage 0.30 V
uniform-potential density N0 7.6714e+08 cm^-2
one gate, Poisson 7.6527e+08 cm^-2
two gates, Poisson 7.6641e+08 cm^-2
ratio two/one 1.00149, first-order formula 1.00149
oxide drop: one gate 35.51 uV, two gates 17.78 uV
potential spread in film: one 41.41 uV, two 10.37 uV
swing: ideal 59.53, one 59.68, two 59.58 mV/decade
two gates on doubled film / one gate on film 2.00000
gate voltage V, N one gate cm^-2, N two gates cm^-2, ratio
  0.20  1.603e+07  1.603e+07  1.0000
  0.30  7.653e+08  7.664e+08  1.0015
  0.40  3.306e+10  3.514e+10  1.0630
  0.50  4.555e+11  7.248e+11  1.5914
  0.70  2.973e+12  5.868e+12  1.9740
  0.90  6.441e+12  1.285e+13  1.9957
ratio reaches 1.5 at 0.485 V
grounded back oxide 25 nm, two/one ratio:
  at 0.10 V: 1.339
  at 0.20 V: 1.777
  at 0.30 V: 2.339
  film potential at 0.30 V: front 0.2894 V, back 0.2647 V
  single-gate swing 64.06 mV/decade
  substrate tied to gate: N/N0 0.9978
gate length 30 nm, end rise 0.26 V
  decay length 1/k: one 6.24 nm, two 3.85 nm
  largest mid-channel rise: one 55.4 mV, two 12.0 mV
  mid-channel N: one 4.569e+09, two 1.148e+09 cm^-2
  short-channel ratio two/one 0.251
masses across film 0.916, 0.190 m_e
thermal wavelengths 4.50, 9.87 nm
quantum/classical density, flat film 0.425, estimate 0.423
quantum ratio two/one 1.00149
traps 1e+11 cm^-2 eV^-1: N/N0 one 0.844, two 0.947
  ratio two/one with traps 1.121
acceptors 1e+15 cm^-3: change in N one -0.223 %, two -0.087 %
holes per electron 8.3e-11
degeneracy correction at 0.30 V 1.4e-05
at 0.90 V, one gate: surface density / N_c 4.59
at 0.90 V, one gate: oxide field 2.99 MV/cm
at 358 K: N one gate 5.033e+09 cm^-2, ratio 1.0082
no test failed
```
